\section*{Self-interaction error and exact exchange in the H + H₂ barrier}

\section{The reaction and the family of functionals}

\noindent Q: I measure rates of hydrogen exchange, and a PBE calculation gave me a barrier for $\mathrm{H}+\mathrm{H}_2$ that looks far too low. What exactly does such a calculation compute?

\noindent A: It computes the classical barrier, an electronic energy difference with no zero-point energy and no tunnelling, so it is not your activation energy. In Hartree atomic units,
\begin{equation}
B = E_{\mathrm{H_3}} - E_{\mathrm{H_2}} - E_{\mathrm{H}},
\end{equation}
with H$_3$ at the symmetric collinear saddle point, the transition state (TS). I take the geometries from full configuration interaction (FCI) in the def2-TZVP basis, 1.755 bohr for each H$_3$ bond and 1.405 bohr for H$_2$, and hold them fixed. Energies are spin-unrestricted, in cc-pVTZ, and the reference is FCI in that same basis, which is exact within the basis but carries its incompleteness. PBE gives $B=0.005901$ Ha (3.70 kcal/mol) and FCI gives $0.015838$ Ha (9.94 kcal/mol), an error of $-0.009938$ Ha relative to FCI. The program printed after this exchange, with its output, is the source of every number I quote.

\noindent Q: I am told to mix in exact exchange. What is being mixed, and why should it help?

\noindent A: The idea comes from the adiabatic connection. Scale the electron repulsion by $\lambda$ at fixed density $n$ and define $F_\lambda[n]=\min_{\Psi\to n}\langle\Psi|T+\lambda V_{ee}|\Psi\rangle$. The minimizer $\Psi_\lambda$ is stationary under changes that keep $n$, so only the explicit $\lambda$ contributes to the derivative, $dF_\lambda/d\lambda=\langle V_{ee}\rangle_\lambda$. At the ends, $F_0=T_s$, and $F_1=T_s+J+E_{xc}$ defines $E_{xc}$, with $J[n]=\tfrac12\iint n(\mathbf r)n(\mathbf r')/|\mathbf r-\mathbf r'|$. Integrating the derivative from 0 to 1 gives
\begin{equation}
E_{xc}=\int_0^1 W_\lambda\,d\lambda,\qquad W_\lambda=\langle V_{ee}\rangle_\lambda-J .
\end{equation}
If $\Psi_0$ is a single determinant, $W_0$ is its exchange energy. A GGA has its own $W^{\rm GGA}_\lambda$, which starts at $E_x^{\rm GGA}$ instead. One can repair the starting point with a model in which the repair fades as $\lambda$ grows,
\begin{equation}
W_\lambda=W_\lambda^{\rm GGA}+X\,(1-\lambda)^{m-1},\qquad X=E_x^{\rm HF}-E_x^{\rm PBE}.
\end{equation}
Since $\int_0^1(1-\lambda)^{m-1}d\lambda=1/m$, this yields $E_{xc}=E_{xc}^{\rm PBE}+X/m$, and $m=4$ is PBE0. The power law is an ansatz, so the fraction is best treated as a free parameter $a$:
\begin{equation}
E_a[D]=E_{\rm PBE}[D]+a\,X[D],\qquad E(a)=\min_D E_a[D].
\label{family}
\end{equation}
Here $D=(D_\alpha,D_\beta)$ are the spin density matrices of one determinant. The minimization runs over orbitals with the nonlocal Fock operator (generalized Kohn-Sham theory), so $E_x^{\rm HF}$ is the exchange expression of $W_0$ evaluated on these orbitals and not on those of a local potential. The program tests that $a=1/4$ in \eqref{family} reproduces the energy of the library implementation of PBE0.

\section{Where the PBE error comes from}

\noindent Q: What does $X$ measure physically?

\noindent A: Exchange acts only between equal spins. With $\gamma_\sigma(\mathbf r,\mathbf r')=\sum_i\phi_{i\sigma}(\mathbf r)\phi_{i\sigma}(\mathbf r')$ for real orbitals,
\begin{equation}
E_x^{\rm HF}=-\frac12\sum_\sigma\iint\frac{\gamma_\sigma(\mathbf r,\mathbf r')^2}{|\mathbf r-\mathbf r'|},\qquad
E_x^{\rm PBE}=\sum_\sigma E_x^{\rm PBE}[n_\sigma,0],
\end{equation}
where $E_x[n_\sigma,0]=\tfrac12E_x[2n_\sigma]$ in terms of the unpolarized functional. Hence $X=X_\alpha+X_\beta$. If a channel holds one electron, $\gamma^2=\phi(\mathbf r)^2\phi(\mathbf r')^2=n(\mathbf r)n(\mathbf r')$, so its Fock exchange is $-J[n]$ and cancels the Coulomb energy of the electron with itself. For that channel
\begin{equation}
-X_\sigma=S[n]\equiv J[n]+E_x^{\rm PBE}[n,0],
\end{equation}
the exchange part of the self-interaction error. At fixed density the hybrid leaves $S-aS=(1-a)S$.

\noindent Q: PBE gets the hydrogen atom nearly right. Why worry about $S$?

\noindent A: Because the cancellation that works for a whole electron on one atom fails when the electron is shared between well-separated centres. Put a fraction $q$ of an electron on a proton and $1-q$ on a second proton infinitely far away, with frozen $1s$ shapes, $n_q=q\,e^{-2r}/\pi$. Kinetic and nuclear-attraction energies are linear in the occupation, so their sum does not depend on $q$, and a single electron has no interaction energy. The exact energy is the same for all $q$. Leaving aside the correlation self-energy, which I do not treat here, an approximate functional adds $S(q)+S(1-q)$, which differs from the localized value $S(1)$ by $[S(q)-qS(1)]+[S(1-q)-(1-q)S(1)]$.

For $q=1$ the charge inside radius $r$ is $Q(r)=\int_0^r4t^2e^{-2t}dt=1-e^{-2r}(1+2r+2r^2)$. For spherical shells the repulsion is $1/r_>$, and counting each pair once with $r$ the outer radius removes the factor $\tfrac12$. Using $\int_0^\infty r^ke^{-cr}dr=k!/c^{k+1}$,
\begin{align}
J_{\rm H}&=\int_0^\infty 4r^2e^{-2r}\,\frac{Q(r)}{r}\,dr
=\int_0^\infty4re^{-2r}dr-4\int_0^\infty (r+2r^2+2r^3)e^{-4r}dr\nonumber\\
&=1-4\left(\frac1{16}+\frac{4}{64}+\frac{12}{256}\right)=\frac5{16}.
\end{align}
$J$ is quadratic in the density, so $J[n_q]=q^2J_{\rm H}$. Local exchange is $-\tfrac34(3/\pi)^{1/3}\int\rho^{4/3}$ for an unpolarized density $\rho$. Setting $\rho=2n_q$ and halving gives a factor $\tfrac12 2^{4/3}=2^{1/3}$, which turns $(3/\pi)^{1/3}$ into $(6/\pi)^{1/3}$. The integral is
\begin{equation}
\int n_q^{4/3}d^3r=\frac{q^{4/3}}{\pi^{4/3}}\,4\pi\,\frac{2}{(8/3)^3}=\frac{27}{64}\,\frac{q^{4/3}}{\pi^{1/3}},
\end{equation}
so $E_x^{\rm LSDA}(q)=-\tfrac{81}{256}\,6^{1/3}\pi^{-2/3}q^{4/3}=-0.26804\,q^{4/3}$ Ha. PBE multiplies the integrand by $F(s)=1+\kappa-\kappa/(1+\mu s^2/\kappa)$, with positive constants $\kappa,\mu$, which increases with $s=|\nabla\rho|/[2(3\pi^2)^{1/3}\rho^{4/3}]$. Here $|\nabla\rho|=2\rho$, so $s=(3\pi^2\rho)^{-1/3}\propto q^{-1/3}$. Lowering $q$ raises $s$ and $F$ at every point, which gives $|E_x(q)|\ge q^{4/3}|E_x(1)|$, with equality for LSDA. Then
\begin{equation}
S(q)-qS(1)\le -J_{\rm H}\,q(1-q)+|E_x(1)|\,q\,(1-q^{1/3}).
\end{equation}
For $0<q<1$ we have $q^{1/3}>q$, so $1-q^{1/3}<1-q$. Also $|E_x(1)|$, which is 0.30594 Ha for PBE, lies below $J_{\rm H}=0.31250$ Ha. The right side is therefore negative: with frozen $1s$ shapes, sharing the electron lowers the Hartree-plus-exchange energy for every fractional $q$. This is delocalization error. For PBE at $q=\tfrac12$, $S=0.31250/4-0.12700=-0.0489$ Ha, against $S(1)/2=0.00656/2$, so $S(q)-qS(1)=-0.05215$ Ha per atom. The program tests the LSDA formula and a hand-coded radial PBE integral against the library functionals.

\noindent Q: Infinite separation is not chemistry. Does this survive at bond distances?

\noindent A: H$_2^+$ answers that, because its exact orbital in the basis follows from one diagonalization. At large $R$ the density is half a $1s$ cloud on each proton. The semilocal exchange of non-overlapping clouds adds, and $J$ gains the cross term $\tfrac12\cdot2\cdot\tfrac12\cdot\tfrac12/R$, so
\begin{equation}
S(R)\to 2S(\tfrac12)+\frac1{4R}.
\end{equation}
At $R=12$ bohr this is $2(-0.04887)+1/48=-0.07691$ Ha, and the molecular calculation gives $-0.07681$ Ha. At $R=2.0$, 3.5 and 6.0 bohr, $S$ is $+0.00170$, $-0.01811$ and $-0.05134$ Ha. The limit and the decrease over these four points are both tested. At $R=2.0$ bohr $S$ is still small and positive, and by 3.5 bohr it is negative. Size alone cannot change the sign: if a density is spread uniformly by a factor $k$, both $J$ and $E_x^{\rm PBE}$ are divided by $k$, and so is $S$. What matters is the change of shape as the electron divides between two centres.

\noindent Q: H$_3$ has three electrons. How does a one-electron argument apply?

\noindent A: The doublet has two $\alpha$ electrons and one $\beta$ electron, on both sides of the barrier difference. For the $\beta$ channel $X_\beta=-S[n_\beta]$ holds exactly. In the reactants that electron occupies the H$_2$ bond, with rms width 1.033 bohr along the axis and $S=+0.004506$ Ha. At the TS it covers three nuclei, with width 1.303 bohr and $S=-0.002590$ Ha. Both changes are tested. Writing $\Delta$ for TS minus reactants, on PBE orbitals,
\begin{align}
\Delta X_\beta&=0.002590-(-0.004506)=0.007096\ \text{Ha},\\
\Delta X_\alpha&=-0.003833+0.004506+0.005490=0.00616\ \text{Ha}.
\end{align}
So self-interaction in the $\beta$ channel alone lowers the PBE barrier by 0.0071 Ha relative to Fock exchange. The greater width is not in itself the reason: spreading the H$_2$ density uniformly to the TS width would only reduce $S$ to $0.004506\times1.033/1.303=0.00357$ Ha, still positive. The change of sign comes from the different shape of the density. That the relevant feature is sharing among more centres is inferred from the H$_2^+$ trend and is not a theorem about arbitrary densities. The $\alpha$ channel is less clean. For two orbitals $E_x^{\rm HF}=-J[n_1]-J[n_2]-K_{12}$, with $K_{12}$ the exchange integral, and adding and subtracting the one-orbital PBE energies gives
\begin{equation}
X_\alpha=-S[n_1]-S[n_2]-K_{12}-\big(E_x^{\rm PBE}[n_1+n_2,0]-E_x^{\rm PBE}[n_1,0]-E_x^{\rm PBE}[n_2,0]\big).
\end{equation}
The last two terms vanish in the separated reactants but not at the TS, so $\Delta X_\alpha$ is not pure self-interaction.

The word ``lowers'' is also relative. Against FCI, the PBE energy of H$_3$ is low by $1.659832-1.656308=0.003524$ Ha, while H$_2$ is high by $1.172336-1.166114=0.006222$ Ha and H by $0.000191$ Ha. The three add up to the barrier error. PBE lowers the TS relative to its own reactants, and more than half of that gap, measured in this basis, is an H$_2$ energy that is too high.

\noindent Q: If self-interaction is the cause, removing it should raise the barrier. Does it?

\noindent A: It does. The Perdew-Zunger correction subtracts $U=\sum_i(J[n_i]+E_{xc}^{\rm PBE}[n_i,0])$, correlation included, from the energy; I evaluate it on the PBE orbitals without further relaxation. Only the $\alpha$ pair of H$_3$ leaves a choice of orbitals. I keep them real, so the choice is a rotation by $\theta$ between the $\sigma_g$ and $\sigma_u$ orbitals; complex mixing is not examined. Reflection through the centre makes $U$ even in $\theta$, and a quarter turn merely swaps the orbitals, so $\theta=0$ and $45^\circ$ are stationary. The $\alpha$ term runs from $-0.06366$ Ha at $0$ to $-0.00818$ Ha at $45^\circ$. The lowest corrected energy needs the largest $U$, which among the five sampled angles is at $45^\circ$, where the orbitals sit left and right. Then
\begin{align}
\Delta U&=-0.017069+0.004105+0.000258=-0.012706\ \text{Ha},\\
B_{\rm PZ}&=0.005901+0.012706=0.01861\ \text{Ha}\quad(11.68\ \text{kcal/mol}).
\end{align}
This overshoots FCI by 0.0028 Ha, against an undershoot of 0.0099 Ha before. The program tests that the barrier rises and ends closer to FCI. Both tests refer to $\theta=45^\circ$. At $\theta=0$ the barrier would be $0.01861+(0.06366-0.00818)=0.074$ Ha, further from FCI than PBE is, so the rise holds at every sampled angle while its size holds only for the $45^\circ$ orbitals.

\section{The dependence on the exact-exchange fraction}

\noindent Q: How does the barrier move when I turn up $a$?

\noindent A: At frozen orbitals \eqref{family} is a straight line in $a$ with slope $X$. Self-consistently, let $x$ denote the orbital parameters. The chain rule gives
\begin{equation}
\frac{dE}{da}=\frac{\partial E_a}{\partial a}+\frac{\partial E_a}{\partial x}\cdot\frac{dx}{da}=X[D(a)],
\end{equation}
because $\partial E_a/\partial x=0$ at the solution. Therefore $B'(a)=\Delta X$, evaluated on the orbitals of that $a$. At $a=0$ it is $0.007096+0.006162=0.013258$ Ha. The barrier rises because PBE exchange is more negative relative to Fock exchange at the TS than in the reactants. The sign is a computed property of this reaction. The scan gives, in Ha except where marked,
\begin{equation*}
\begin{array}{ccccc}
a & B & B\ (\text{kcal/mol}) & B' & B-\text{chord}\\
0 & 0.005901 & 3.70 & 0.013258 & 0\\
0.25 & 0.009037 & 5.67 & 0.011853 & 0.000468\\
0.50 & 0.011839 & 7.43 & 0.010586 & 0.000603\\
0.75 & 0.014340 & 9.00 & 0.009447 & 0.000436\\
1 & 0.016572 & 10.40 & 0.008421 & 0
\end{array}
\end{equation*}
where the chord is the straight line from $B(0)$ to $B(1)$. For each species the program tests $X$ against a five-point finite difference of $E(a)$ at $a=\tfrac12$, and its Simpson integral against $E(1)-E(0)$, to $3\times10^{-5}$ Ha.

\noindent Q: The slope column falls by a third. In what sense is that linear?

\noindent A: In the values, not in the slope. The slope drops by $(0.013258-0.008421)/0.013258=36\%$ of its initial value, while the largest sampled departure from the chord is $0.000603/0.010671=5.6\%$ of the total rise. The departure can be bounded. Let $\delta=E(1)-E(0)$ and $G(a)=E(a)-E(0)-a\delta$ for one species. Since $E_a=(1-a)E_0+aE_1$ as functionals, and each of $E_0,E_1$ lies above its own minimum,
\begin{equation}
E(a)=(1-a)E_0[D(a)]+aE_1[D(a)]\ge(1-a)E(0)+aE(1),
\end{equation}
so $G\ge0$; the same argument on any subinterval says that $E(a)$ is concave. Using $D(0)$ as a trial state gives $E(a)\le E_a[D(0)]=E(0)+aE'(0)$, and $D(1)$ gives $E(a)\le E(1)-(1-a)E'(1)$. Subtracting the chord,
\begin{equation}
0\le G(a)\le\min\{a[E'(0)-\delta],\ (1-a)[\delta-E'(1)]\}.
\end{equation}
For H$_3$, $\delta=-1.666102+1.659832=-0.006270$ Ha, and at $a=\tfrac12$ the second entry is the smaller, $\tfrac12(-0.006270+0.010803)=0.00227$ Ha. The actual gap is 0.001192 Ha, about half the bound. These inequalities are tested for all three species. They assume that the self-consistent solution is the minimum; if that minimum passed to another branch, $E(a)$ would stay concave but could have a kink, whereas a solution followed beyond the crossing is no longer the minimum and need not obey them. The barrier is a difference of concave functions, so it need not be concave, and its departure from the chord is $G_{\rm H_3}-G_{\rm H_2}-G_{\rm H}=0.001192-0.000414-0.000175=0.000603$ Ha.

\noindent Q: What sets the size of that curvature?

\noindent A: Orbital relaxation, at second order. Rotate occupied orbitals $i$ into virtual orbitals $b$ of the same spin, $\phi_i\to\phi_i+\sum_bx_{bi}\phi_b-\tfrac12\sum_{bj}x_{bi}x_{bj}\phi_j$, where the last term keeps them orthonormal to second order. The density matrix changes by
\begin{align}
D^{(1)}&=\sum_{bi}x_{bi}\big(|b\rangle\langle i|+|i\rangle\langle b|\big),\\
D^{(2)}&=\sum_{bci}x_{bi}x_{ci}|b\rangle\langle c|-\sum_{bij}x_{bi}x_{bj}|i\rangle\langle j| .
\end{align}
Let $F=\partial E_a/\partial D$ be the Fock matrix, diagonal with eigenvalues $\varepsilon$ at the solution, and $v[D^{(1)}]$ its linear response. The energy changes by ${\rm tr}FD^{(1)}+{\rm tr}FD^{(2)}+\tfrac12{\rm tr}D^{(1)}v$. The first term is $2\sum F_{bi}x_{bi}=0$. The second is $\sum(\varepsilon_b-\varepsilon_i)x_{bi}^2$. The third is $\tfrac12\cdot2\sum x_{bi}v_{bi}$. Together they are $x\cdot Ax$ with $(Ax)_{bi}=(\varepsilon_b-\varepsilon_i)x_{bi}+v_{bi}$, and $A$ is symmetric and positive definite at a nondegenerate minimum. A change $\epsilon$ in $a$ adds $\epsilon X$, whose derivative with respect to $D_\sigma$ is $-K_\sigma-v^{\rm PBE}_{x\sigma}$, because $E_x^{\rm HF}=-\tfrac12\sum_\sigma{\rm tr}D_\sigma K_\sigma$ is quadratic in $D$. Calling the virtual-occupied block of this operator $g$,
\begin{equation}
\delta E=\epsilon X+2\epsilon\,g\cdot x+x\cdot Ax+(\text{third order}).
\end{equation}
Setting the gradient $2\epsilon g+2Ax$ to zero gives $x=-\epsilon A^{-1}g$, and substituting gives $\delta E=\epsilon X-2\epsilon^2g\cdot A^{-1}g+\epsilon^2g\cdot A^{-1}g$. Comparing with $\tfrac12E''\epsilon^2$,
\begin{equation}
E''(a)=-2\,g\cdot A^{-1}g\le0 .
\end{equation}
The curvature is quadratic in $g$, the mismatch between the Fock and PBE exchange operators in the block that can change the density. It is small when that mismatch is small and $A$ has no soft direction, and it grows without bound as an eigenvalue of $A$ coupled to $g$ goes to zero. If $E''$ is nearly constant, $E=E(0)+E'(0)a+\tfrac12E''a^2$, the chord has slope $E'(0)+\tfrac12E''$, and $G=-\tfrac12E''a(1-a)$, equal to $-E''/8$ at the midpoint. For H$_3$ the response formula and the differenced slopes both give $-0.009517$ Ha, and $-E''/8=0.001190$ Ha against $G=0.001192$ Ha. Both comparisons are tested for H$_3$ and H$_2$. For the barrier, with the differenced value for H,
\begin{equation}
B''(\tfrac12)=-0.009517+0.003312+0.001401=-0.004804\ \text{Ha},
\end{equation}
and $0.004804/8=0.00060$ Ha matches the table. The reactants cancel half of the TS curvature.

\section{What the result does and does not imply}

\noindent Q: Then is all of $\Delta X$ an error, and is PBE0 enough?

\noindent A: Unrestricted Hartree-Fock, with no self-interaction and no correlation functional, gives 0.027968 Ha (17.55 kcal/mol). Correlation must lower this by $0.027968-0.015838=0.012130$ Ha to reach FCI. Fock exchange with PBE correlation, $a=1$, lowers it by $0.027968-0.016572=0.011396$ Ha and ends 0.000733 Ha above FCI. So of the 0.010671 Ha by which PBE lies below $a=1$, only 0.000733 Ha, about 7\% in this basis, makes up for what PBE correlation misses, and the remaining 0.009938 Ha is error relative to FCI. The barrier meets FCI at $a\approx0.9$ (0.915 by interpolation), far from $1/4$. PBE0 recovers $0.009037-0.005901=0.003136$ Ha, 32\% of the PBE error. In the model of the first section $a\approx0.9$ corresponds to $m$ near 1, a repair that hardly fades with $\lambda$. That fraction belongs to this energy difference, this correlation functional and this basis, and it shifts with any basis error in the FCI barrier; it is not a recommendation for other properties.

\noindent Q: You froze the nuclei at the FCI saddle. Would PBE not find its own transition state elsewhere?

\noindent A: Write the bonds as $R+d$ and $R-d$; these checks use def2-TZVP. If the geometry is stationary for each $a$, the chain-rule argument covers the nuclear coordinates too and $B'=\Delta X$ still holds. Relaxing the symmetric bond lengths moves H$_3$ and H$_2$ to 1.773 and 1.421 bohr at $a=0$, and to 1.733 and 1.383 bohr at $a=1$. Both energies fall, and by parabolic fits on a coarse grid $B$ changes by no more than about $2\times10^{-5}$ Ha at either end.

The antisymmetric direction shows something less expected. At fixed $R=1.755$ bohr a displacement $d=0.1$ bohr lowers the energy by 0.000289 Ha in FCI and by 0.000405 Ha at $a=1$, but raises it by 0.000066 Ha in PBE. The PBE energy minus the FCI energy thus rises by 0.000355 Ha on leaving the symmetric point. The program does not evaluate $S$ or $X$ at the displaced geometry, so it does not show how much of this rise is self-interaction. The program tests the two negative signs and that PBE lies above both. The positive PBE value suggests that along this direction the FCI saddle is not a maximum for PBE, but it comes from a coarse grid and its sign is not tested. The relaxed PBE profile $V(d)=\min_RE(R,d)$, measured from its symmetric point, is $-0.000010$, $-0.000089$, $-0.000289$ and $-0.001788$ Ha at $d=0.1$, 0.2, 0.3 and 0.6 bohr, with $R$ growing from 1.784 to 2.082 bohr. No sampled point lies above $V(0)$, so the PBE barrier height is that of the symmetric structure to well within the tested margin, a tenth of the PBE error. The value at $d=0.1$ bohr comes from a coarse integration grid and a parabolic fit and is too small to fix the sign of the curvature at $d=0$. The FCI drop of 0.000289 Ha starts from the FCI optimum in $R$, and relaxing $R$ at $d=0.1$ bohr can only deepen it, so the relaxed FCI profile falls by at least that much where the PBE one barely moves. Hence PBE flattens the top of the barrier as well as lowering it, which matters for your rates, because the tunnelling correction depends on that curvature.

\section*{Calculated quantities}
\begin{verbatim}
weight int (1-lam)^3 dlam = 1/4
J[H 1s] = 0.31250 Ha
q=0.25: Ex_LSDA -0.04221  Ex_PBE -0.05310  S -0.03357  S-qS(1) -0.03521 Ha
q=0.50: Ex_LSDA -0.10637  Ex_PBE -0.12700  S -0.04887  S-qS(1) -0.05215 Ha
q=0.75: Ex_LSDA -0.18265  Ex_PBE -0.21219  S -0.03641  S-qS(1) -0.04133 Ha
q=1.00: Ex_LSDA -0.26804  Ex_PBE -0.30594  S 0.00656  S-qS(1) 0.00000 Ha
H2+ R=2.0 bohr: S = 0.00170 Ha
H2+ R=3.5 bohr: S = -0.01811 Ha
H2+ R=6.0 bohr: S = -0.05134 Ha
H2+ R=12.0 bohr: S = -0.07681 Ha
2S(1/2) + 1/(4R) at R=12 bohr = -0.07691 Ha
bond lengths: H3 1.755 bohr, H2 1.405 bohr
H3 E(a) Ha: -1.659832 -1.660482 -1.661775 -1.663663 -1.666102
H3 X(a) Ha: -0.001243 -0.003919 -0.006393 -0.008683 -0.010803
H3 a=1/2: chord gap 0.001192, bound 0.002266, E'' differenced -0.009517 Ha
H3 a=1/2: E'' response -0.009517, -E''/8 0.001190 Ha
H2 E(a) Ha: -1.166114 -1.168480 -1.171065 -1.173857 -1.176845
H2 X(a) Ha: -0.009012 -0.009911 -0.010762 -0.011568 -0.012331
H2 a=1/2: chord gap 0.000414, bound 0.000800, E'' differenced -0.003312 Ha
H2 a=1/2: E'' response -0.003312, -E''/8 0.000414 Ha
H E(a) Ha: -0.499619 -0.501038 -0.502549 -0.504146 -0.505828
H X(a) Ha: -0.005490 -0.005861 -0.006218 -0.006562 -0.006893
H a=1/2: chord gap 0.000175, bound 0.000342, E'' differenced -0.001401 Ha
a=0.00: B 0.005901 Ha = 3.70 kcal/mol; B' 0.013258; B-chord 0.000000 Ha
a=0.25: B 0.009037 Ha = 5.67 kcal/mol; B' 0.011853; B-chord 0.000468 Ha
a=0.50: B 0.011839 Ha = 7.43 kcal/mol; B' 0.010586; B-chord 0.000603 Ha
a=0.75: B 0.014340 Ha = 9.00 kcal/mol; B' 0.009447; B-chord 0.000436 Ha
a=1.00: B 0.016572 Ha = 10.40 kcal/mol; B' 0.008421; B-chord 0.000000 Ha
B(1)-B(0) = 0.010671 Ha = 6.70 kcal/mol; max deviation/rise = 0.056
FCI energies: H3 -1.656308, H2 -1.172336, H -0.499810 Ha
B(FCI) = 0.015838 Ha = 9.94 kcal/mol
B(UHF) = 0.027968 Ha = 17.55 kcal/mol
B(PBE)-B(FCI) = -0.009938 Ha; B(1)-B(FCI) = 0.000733 Ha
a with B(a) = B(FCI): 0.915
H3 alpha PZ term Ha, angle 0..45 deg: -0.06366 -0.05480 -0.03444 -0.01576 -0.00818
H3 beta: rms width 1.303 bohr, S -0.002590 Ha
H3 a=0: X_alpha -0.003833, X_beta 0.002590, PZ sum -0.017069 Ha
H2 beta: rms width 1.033 bohr, S 0.004506 Ha
H2 a=0: X_alpha -0.004506, X_beta -0.004506, PZ sum -0.004105 Ha
H a=0: X_alpha -0.005490, X_beta 0.000000, PZ sum -0.000258 Ha
a=0: dX_alpha 0.006162, dX_beta 0.007096 Ha
B(PBE + PZ correction) = 0.018606 Ha = 11.68 kcal/mol
relaxed a=0: H3 1.773, H2 1.421 bohr; dB -0.000000 Ha
relaxed a=1: H3 1.733, H2 1.383 bohr; dB 0.000016 Ha
d=0.1 bohr at fixed R: dE FCI -0.000289, a=1 -0.000405, PBE 0.000066 Ha
PBE profile d=0.1 bohr: R 1.784 bohr, V(d)-V(0) -0.000010 Ha
PBE profile d=0.2 bohr: R 1.816 bohr, V(d)-V(0) -0.000089 Ha
PBE profile d=0.3 bohr: R 1.866 bohr, V(d)-V(0) -0.000289 Ha
PBE profile d=0.6 bohr: R 2.082 bohr, V(d)-V(0) -0.001788 Ha
highest PBE profile point above V(0): 0.000000 Ha
1 Ha = 627.509 kcal/mol
\end{verbatim}
